# How Carbon Protects Vacancy-Oxygen Centres in Irradiated Silicon

**Q.** I irradiated two oxygen-rich silicon crystals with the same electron fluence. The one with more substitutional carbon kept more vacancy-oxygen centres. Carbon is not part of that centre, so how can it matter?

**A.** Follow the other half of the damage. An electron that displaces a silicon atom makes a vacancy $V$ and a self-interstitial $I$. If the pair escapes prompt recombination, the vacancy migrates until interstitial oxygen $\mathrm{O}_i$ captures it:

$$V+\mathrm{O}_i\to VO .$$

The interstitial migrates too, and it can undo this product by filling the vacancy:

$$I+VO\to \mathrm{O}_i .$$

Substitutional carbon $\mathrm{C}_s$ offers it another reaction, in which the silicon atom takes the lattice site and carbon becomes interstitial:

$$I+\mathrm{C}_s\to \mathrm{C}_i .$$

An interstitial used up in this way cannot destroy a VO centre. Whether the protection lasts depends on what $\mathrm{C}_i$ does next. Suppose for now that it is held permanently, mainly by oxygen as $\mathrm{C}_i\mathrm{O}_i$.

**Q.** Can you turn that competition into rate equations?

**A.** Let $V,I,A,C,O$ be the concentrations of free vacancies, free self-interstitials, VO centres, substitutional carbon and interstitial oxygen. Separated pairs appear at rate $G$ per volume. For a uniform, dilute crystal with diffusion-limited capture,

$$\dot V=G-k_VOV-k_RIV,$$
$$\dot I=G-k_RIV-k_AAI-k_CCI-k_SI,$$
$$\dot A=k_VOV-k_AAI,\qquad \dot C=-k_CCI .$$

Each two-body coefficient is $4\pi r$ times the diffusivity of the moving species, where $r$ is the capture radius. For $I$ meeting $V$, the two diffusivities add. The term $k_SI$ describes other interstitial sinks of fixed strength, spread evenly through the crystal, such as atomic-scale traps other than carbon that do not fill up.

Before any approximation, add the equations for $V$ and $A$ and subtract that for $I$. Generation, oxygen capture and both annihilation terms cancel:

$$\frac{d}{dt}(A+V-I)=k_CCI+k_SI .$$

The first term on the right is $-\dot C$. Let $S$ be the number of interstitials per volume already lost to the other sinks, so $\dot S=k_SI$. Starting from an undamaged crystal with carbon concentration $C_0$, integration gives

$$A+V=I+(C_0-C)+S. \tag{1}$$

Vacancies can remain only to the extent that interstitials remain free or are stored elsewhere. Carbon supplies storage.

**Q.** What if I remove both carbon and the other sinks? Surely oxygen still protects some vacancies.

**A.** It binds them, but the interstitials still find them. Equation (1) becomes $A+V=I$. Take equal capture radii and $D_I\gg D_V$, so that $k_R\simeq k_A$. In the steady state the interstitial balance is

$$G\simeq k_AI(A+V)=k_AI^2,\qquad I\simeq\sqrt{G/k_A}.$$

Since most vacancies are bound, $A$ is close to this value. With $G=2\times10^{12}\ \mathrm{cm^{-3}\,s^{-1}}$, $r=0.5$ nm and $D_I=10^{-7}\ \mathrm{cm^2/s}$, the estimate is $5.6\times10^{12}\ \mathrm{cm^{-3}}$. Integrating the full equations gives $A=5.5\times10^{12}\ \mathrm{cm^{-3}}$, the small difference being the free vacancies. The number depends on the assumed $D_I$, but it is nearly four orders of magnitude below the $4\times10^{16}$ pairs per $\mathrm{cm^3}$ produced in the run. It is also a population under the beam: once the beam stops, the remaining free interstitials go on destroying VO.

This limit leaves out the pairing of interstitials with one another. Here they are as numerous as VO, so a real crystal would store some of them in clusters. If pairing and further capture by immobile clusters have the same capture radius, about $10^{15}\ \mathrm{cm^{-3}}$ of VO remains, still only 3% of the pairs. With the same $D_I$ and the carbon and sinks used below, free interstitials are far too few for pairing to matter. Abundant oxygen alone does not preserve the damage; interstitials must be stored somewhere.

**Q.** Now restore the carbon and sinks. How do I get VO against dose without knowing how fast an interstitial moves?

**A.** Use the number of separated pairs produced, $F=\int G\,dt$, as the dose. Free vacancies and interstitials live briefly compared with the irradiation, so their populations adjust to

$$G\simeq k_VOV,\qquad G\simeq I(k_AA+k_CC+k_S).$$

I have dropped annihilation of free vacancies. With $k_R\simeq k_A$, this requires $V\ll A+\kappa C+\sigma$, where

$$\kappa=k_C/k_A,\qquad \sigma=k_S/k_A .$$

Here $\kappa$ is the capture radius of carbon relative to that of VO, and $\sigma$ expresses the other sinks as an equivalent concentration of VO. The second balance gives

$$k_AI=\frac{G}{A+\kappa C+\sigma}.$$

Put both results into $\dot A$ and $\dot C$, then divide by $\dot F=G$:

$$\frac{dA}{dF}=1-\frac{A}{A+\kappa C+\sigma}
=\frac{\kappa C+\sigma}{A+\kappa C+\sigma}, \tag{2}$$

$$\frac{dC}{dF}=-\frac{\kappa C}{A+\kappa C+\sigma}. \tag{3}$$

The interstitial diffusivity has cancelled. A faster interstitial reaches every target sooner, but its choice among them is unchanged. Equation (2) says that each new pair adds one VO, minus the probability that its interstitial destroys one.

**Q.** Why, then, do I see hardly any carbon effect at low fluence?

**A.** There are few VO centres to attack. While little carbon has been used, set $K=\kappa C_0+\sigma$ and treat it as constant. Equation (2) becomes

$$(A+K)\,dA=K\,dF .$$

Integrate from zero, giving $A^2/2+KA=KF$. The positive root is

$$A=K\left(\sqrt{1+2F/K}-1\right). \tag{4}$$

For $F\ll K$, expansion of the root gives $A\simeq F-F^2/(2K)$. The leading term contains no carbon; carbon enters through the fractional loss $F/(2K)$.

At large dose, equation (4) tends to $\sqrt{2KF}$, but its assumption must be checked. Dividing (3) by (2) gives $-dC/C=(\kappa/K)\,dA$ while $K$ is constant. Carbon is therefore undepleted only if $\kappa A/K\ll1$. The square-root regime has $A\gg K$, so the two conditions together need $\kappa\ll1$. That restriction matters when carbon supplies much of $K$. If $\sigma\gg\kappa C_0$, $K$ stays close to $\sigma$ even after the carbon is used up, and the square root applies without it.

**Q.** My carbon-poor crystal must run out of carbon. Can depletion be included without a numerical integration?

**A.** Yes. Measure depletion by $L=\ln(C_0/C)$, so $C=C_0e^{-L}$ and $dL=-dC/C$. Equation (3) gives

$$\kappa\frac{dF}{dL}=A+\kappa C+\sigma. \tag{5}$$

Multiplying (2) by $dF/dL$ removes the common denominator:

$$\frac{dA}{dL}=C_0e^{-L}+\frac{\sigma}{\kappa}.$$

With $u=1-e^{-L}$, the fraction of carbon displaced, integration gives

$$A=C_0u+\frac{\sigma L}{\kappa}. \tag{6}$$

The two terms are the interstitials stored by carbon and by the other sinks, as (1) requires when the free populations are small. Insert (6) into (5) and integrate each term, using $\int_0^L(1-e^{-x})dx=L-u$ and $\int_0^L e^{-x}dx=u$:

$$\kappa F=C_0(L-u)+\kappa C_0u+\sigma L+\frac{\sigma L^2}{2\kappa}. \tag{7}$$

For a given dose, solve (7) for $L$ and put it into (6).

If $\sigma=0$, then $A=C_0u<C_0$: each stored interstitial uses one carbon atom, so the initial carbon sets a ceiling. If also $\kappa=1$, equation (7) reduces to $F=C_0L$, and

$$A=C_0\left(1-e^{-F/C_0}\right). \tag{8}$$

**Q.** These formulas assume that an interstitial chooses its target by average concentration. Does a wandering atom really do that?

**A.** That can be tried without a rate equation. Take a periodic cubic lattice of 64,000 sites and scatter carbon atoms on it. For each of 200 pairs, place a VO centre at random, then let an interstitial walk from an independent random site until it hits carbon or VO. Equal targets and no other sinks correspond to (8). With 200 carbon atoms, the mean over 20 runs is 125.7 surviving centres; equation (8) gives 126.4. With 50 carbon atoms both give 49.1, though that case is less demanding because it lies close to the ceiling of 50. The test supports the average competition law for dilute, randomly placed targets of equal size. It does not cover unequal capture radii or dense damage clusters.

**Q.** Does more carbon help at every dose, or might depletion reverse the trend?

**A.** Within this model it helps at every nonzero dose. Compare crystals at fixed $F,\kappa,\sigma$. If $C_0$ changes, $L$ must change to keep $F$ fixed, so

$$\left.\frac{\partial A}{\partial C_0}\right|_F
=A_{C_0}-A_L\frac{F_{C_0}}{F_L},$$

where subscripts denote partial derivatives with $C_0$ and $L$ as independent variables. Let $D=A+\kappa C+\sigma$. From (5)–(7),

$$A_{C_0}=u,\quad A_L=C+\sigma/\kappa,\quad \kappa F_L=D,\quad \kappa F_{C_0}=L-u+\kappa u .$$

Therefore

$$D\left.\frac{\partial A}{\partial C_0}\right|_F
=uD-\left(C+\frac{\sigma}{\kappa}\right)(L-u+\kappa u).$$

The terms $\kappa uC+\sigma u$ occur in both products and cancel, leaving

$$uA-\left(C+\frac{\sigma}{\kappa}\right)(L-u).$$

Now insert $A=C_0u+\sigma L/\kappa$ and $C=C_0(1-u)$. The factor multiplying $C_0$ is

$$u^2-(1-u)(L-u)=u-L(1-u),$$

and the factor multiplying $\sigma/\kappa$ is

$$uL-(L-u)=u-L(1-u).$$

They are equal. Since $u-L(1-u)=1-(1+L)e^{-L}$,

$$\left.\frac{\partial A}{\partial C_0}\right|_F=
\frac{(C_0+\sigma/\kappa)\,[1-(1+L)e^{-L}]}
{A+\kappa C+\sigma}>0. \tag{9}$$

The sign follows from $e^L>1+L$ for $L>0$. Depletion limits the benefit but does not reverse it.

**Q.** Put in numbers like mine: Czochralski silicon at 300 K under MeV electrons.

**A.** Take rough values: $O=10^{18}\ \mathrm{cm^{-3}}$, a fluence of $2\times10^{17}\ \mathrm{cm^{-2}}$ and 0.20 separated pairs per electron per cm. Then

$$F=0.20\times2\times10^{17}=4\times10^{16}\ \mathrm{cm^{-3}}.$$

Choose $\kappa=1$ and $\sigma=2\times10^{15}\ \mathrm{cm^{-3}}$, and hold everything except carbon fixed. This $\sigma$ is an assumed density of atomic-scale traps that keep their strength however many interstitials they take. That is a strong assumption: in the poor crystal below, each takes nearly four on average. Surfaces and dislocations could not supply this $\sigma$: it would take about $10^9$ dislocations per $\mathrm{cm^2}$, while the surfaces of a 0.5 mm wafer, averaged over its thickness, are worth no more than about $2\times10^{13}\ \mathrm{cm^{-3}}$ here. For $\kappa=1$, equation (7) simplifies to

$$F=(C_0+\sigma)L+\tfrac12\sigma L^2 .$$

In the poor crystal, $C_0=5\times10^{15}\ \mathrm{cm^{-3}}$. Division by $10^{15}\ \mathrm{cm^{-3}}$ gives $L^2+7L-40=0$, whose positive root is $L=3.73$. In units of $10^{16}\ \mathrm{cm^{-3}}$, equation (6) gives

$$A=0.488+0.746=1.23 .$$

In the rich crystal, $C_0=10^{17}\ \mathrm{cm^{-3}}$. Now $L^2+102L-40=0$, so $L=0.391$ and, in the same units,

$$A=3.23+0.08=3.31 .$$

Survival $A/F$ rises from 31% to 83%, a factor of 2.7 in VO concentration. The full time-dependent equations, with free-vacancy annihilation included, give the same values to the digits shown.

**Q.** The poor crystal used nearly all its carbon. Did each captured interstitial save one VO centre?

**A.** No, because carbon also competes with the other sinks. With no carbon but the same $\sigma$, equation (4) gives $A=1.08\times10^{16}\ \mathrm{cm^{-3}}$, all of it balanced by interstitials in sinks. Adding the poor crystal's carbon stores $0.49\times10^{16}$ interstitials per $\mathrm{cm^3}$, but the sink total falls from 1.08 to 0.75 in the same units. The net gain is about $0.15\times10^{16}\ \mathrm{cm^{-3}}$.

Equation (9) gives the benefit of the next carbon atom: 0.43 extra VO centres in the poor crystal and 0.06 in the rich one. In the rich crystal most centres already survive, so less remains to be saved. With other sinks that never fill, however, the benefit is not greatest at zero carbon. There it is only 0.15, because most of the interstitials that the first carbon atoms store are taken from the other sinks. It peaks at about 0.5 near $C_0=10^{16}\ \mathrm{cm^{-3}}$.

The dose dependence shows the same competition. At $F=10^{15}\ \mathrm{cm^{-3}}$, survival is 93% in the poor crystal and 99.5% in the rich one. At $10^{16}\ \mathrm{cm^{-3}}$ it is 60% and 95%.

**Q.** People say that carbon stops interstitials from annihilating vacancies. Are those free vacancies or vacancies already attached to oxygen?

**A.** Here they are almost entirely attached to oxygen. In the poor crystal, interstitials destroy VO centres $2.8\times10^{16}$ times per $\mathrm{cm^3}$ during the run, but free vacancies only $4\times10^{11}$ times. Oxygen captures vacancies so quickly that their free concentration is about $1.2\times10^{11}\ \mathrm{cm^{-3}}$.

A control calculation isolates the cause. If interstitials are forbidden to attack VO while all other reactions continue, both crystals finish with $4.00\times10^{16}$ centres per $\mathrm{cm^3}$. The carbon effect disappears. Carbon therefore acts here by reducing the destruction of VO, not by helping vacancies reach oxygen.

**Q.** But interstitial carbon moves at room temperature. Why does it not destroy the centres later?

**A.** It can, through $\mathrm{C}_i+VO\to\mathrm{C}_s+\mathrm{O}_i$. Oxygen usually catches it first. For the rough diffusivity $9.7\times10^{-16}\ \mathrm{cm^2/s}$, its lifetime before capture by oxygen is

$$\frac1{4\pi rD_{\mathrm{C}_i}O}\simeq1.6\times10^3\ \mathrm s,$$

compared with an irradiation of $2\times10^4$ s. With equal capture radii, the chance of meeting VO instead of oxygen is about $A/O$, a few per cent at the end of the rich run.

If $\mathrm{C}_i$ has no trap at all, neither oxygen nor substitutional carbon, and return to vacancies and VO is allowed, the rich crystal retains just $7.8\times10^{14}$ VO centres per $\mathrm{cm^3}$ after a year. This is the number balanced by interstitials in the other sinks. The trap need not be oxygen: if $\mathrm{C}_i$ can pair permanently with $\mathrm{C}_s$ instead, the same crystal keeps about $2.4\times10^{16}\ \mathrm{cm^{-3}}$. Temporary capture delays annihilation; permanent trapping makes the protection last.

**Q.** Which omitted reactions would change my comparison most?

**A.** Of the five effects tried here, the largest change in the poor crystal and in the ratio comes from further interstitial capture by $\mathrm{C}_i$ and $\mathrm{C}_i\mathrm{O}_i$. If each can take one more interstitial with the same capture radius, VO rises by 19% in the poor crystal and 3% in the rich one, relative to the basic model. Carbon that looks exhausted continues to protect. If there were no limit to the number each could take, the rises would be 43% and 3%, and the rich-to-poor ratio would fall to 1.9.

Other reactions work against VO. Vacancy capture by VO, with interstitials able to turn the product $V_2O$ back into VO, lowers its concentration by 2% in the poor crystal and 4% in the rich one, where it is the largest single change. Return of $\mathrm{C}_i$ costs 0.1% and 2%, and vacancy capture by $\mathrm{C}_i\mathrm{O}_i$ costs 0.4% and 2%. Pairing of $\mathrm{C}_i$ with $\mathrm{C}_s$ costs at most 0.3%. With all five effects together, followed by a year of storage, the rich-to-poor ratio falls from 2.7 to 2.2. The inequality (9) was proved for the basic model, but the difference between these two crystals survives the additions.

**Q.** Could carbon also change the number of pairs that escape in the first place?

**A.** Slightly. Treat the vacancy as a fixed absorbing sphere of radius $r$ and let $p(\rho)$ be the chance that an interstitial at distance $\rho$ returns to it before carbon captures it. Then

$$\nabla^2p=q^2p,\qquad q^2=4\pi rC,\qquad p(r)=1,\quad p(\infty)=0 .$$

Writing $p=w/\rho$ gives $w''=q^2w$. The decaying solution is

$$p(\rho)=\frac r\rho e^{-q(\rho-r)} .$$

For an illustrative separation of 2 nm, the escape probability $1-p$ is 0.752 in the poor crystal and 0.759 in the rich one. The relative increase is about 1%, so using the same $F$ for both is reasonable here.

**Q.** How far should I trust the factor of 2.7 for a real wafer?

**A.** Trust the mechanism more than the factor. The oxygen content is typical of Czochralski material in order of magnitude; $10^{17}\ \mathrm{cm^{-3}}$ of carbon is high for a modern wafer. The capture radii, the pair yield and $\sigma$ are all uncertain. At fixed $F$ and $\sigma$, changing $\kappa$ from 0.3 to 3 moves the ratio from 2.2 to 3.1. Halving or doubling $F$ instead moves it to 2.1 or 3.2. Removing the other sinks matters more: equation (8) gives $5.0\times10^{15}$ and $3.3\times10^{16}\ \mathrm{cm^{-3}}$, a ratio of 6.6. In the basic model, a wafer whose only other sinks are its surfaces lies at this limit. Real crystals also break the assumption of a fixed sink strength. Traps can fill: if each held only one interstitial, the poor crystal would keep just $7.0\times10^{15}\ \mathrm{cm^{-3}}$ of VO and the ratio would be 4.7. Carbon products and interstitial clusters can also become new sinks. The carbon products reduce the ratio, as the 19% rise in the poor crystal shows. Heavy particles that make dense clusters, and vacancy pairs created directly, lie outside the model. So do dopants and charge states: boron captures interstitials much as carbon does, phosphorus captures vacancies, and charge alters the capture radii, so the comparison assumes light and similar doping in both crystals.

**Q.** Does carbon then let me heat the sample without losing VO?

**A.** Nothing in this mechanism strengthens the centre against heat. With a rough activation energy of 2.3 eV and a prefactor of $10^{15}\ \mathrm{s^{-1}}$, the thermal lifetime is about $4\times10^{23}$ s at 300 K but $5\times10^3$ s at 620 K. Thermal loss is negligible during your room-temperature irradiation and important in a hot anneal.

For your comparison, measure VO at several fluences and follow the loss of $\mathrm{C}_s$ as well. The model predicts nearly equal initial slopes, then a separation as $F$ becomes comparable with $\kappa C_0+\sigma$ in the poorer crystal. The numerical output gives the values for both crystals and the separate effects of the omitted reactions.

## Computed values

```
Temperature 300 K; capture radius 0.5 nm
Oxygen 1.0e+18, other sinks 2.0e+15 cm^-3
Electron flux 1.0e+13 cm^-2 s^-1, fluence 2.0e+17 cm^-2
Pair yield 0.20 cm^-1; pair rate 2.0e+12 cm^-3 s^-1
Irradiation time 2.00e+04 s; pairs F 4.00e+16 cm^-3
D_I 1.0e-07, D_V 2.76e-11, D_Ci 9.70e-16 cm^2/s
C_i lifetime before oxygen traps it 1641 s
Poor: initial carbon 5.0e+15 cm^-3, L = 3.7284
  VO: law 1.2337e+16, full equations 1.2337e+16 cm^-3
  survival A/F 30.8 %
  carbon displaced 4.880e+15 cm^-3
  I lost on VO 2.766e+16, on sinks 7.457e+15 cm^-3
  I lost on free V 4.35e+11 cm^-3; free V 1.18e+11 cm^-3
  gain dA/dC0 at fixed dose 0.4292
Rich: initial carbon 1.0e+17 cm^-3, L = 0.3907
  VO: law 3.3120e+16, full equations 3.3120e+16 cm^-3
  survival A/F 82.8 %
  carbon displaced 3.234e+16 cm^-3
  I lost on VO 6.880e+15, on sinks 7.813e+14 cm^-3
  I lost on free V 4.66e+10 cm^-3; free V 1.23e+11 cm^-3
  gain dA/dC0 at fixed dose 0.0586
Rich/poor VO ratio 2.68
F 1e+14 cm^-3: survival poor 99.3 %, rich 100.0 %
F 1e+15 cm^-3: survival poor 93.4 %, rich 99.5 %
F 1e+16 cm^-3: survival poor 59.5 %, rich 95.3 %
kappa 0.3: rich/poor ratio 2.19
kappa 3.0: rich/poor ratio 3.08
Largest relative error of law in tests 2.2e-05
No carbon, sinks kept: VO 1.081e+16 cm^-3
No carbon, no sinks: VO 5.53e+12, estimate 5.64e+12 cm^-3
VO immune to I: poor 3.9998e+16, rich 4.0000e+16 cm^-3
Rich, C_i never trapped, after 1 year: VO 7.81e+14 cm^-3
Lattice, 50 carbon, 200 pairs: VO 49.1, law 49.1
Lattice, 200 carbon, 200 pairs: VO 125.7, law 126.4
Change of VO by neglected effects (poor, rich):
  C_i returns to V and VO: -0.06 %, -1.93 %
  C_i pairs with C_s: -0.04 %, -0.30 %
  C_i, C_iO_i capture I: +19.27 %, +3.10 %
  VO captures V: -1.83 %, -3.55 %
  C_iO_i captures V: -0.44 %, -1.59 %
  all five together: +16.37 %, -3.56 %
  vacancies 100 times slower: -0.094 %, -0.037 %
Rich/poor ratio with all five effects 2.22
Escape of a 2 nm pair: poor 0.7521, rich 0.7592
Thermal VO lifetime at 300 K (rough) 4.3e+23 s
Thermal VO lifetime at 620 K (rough) 5.0e+03 s
```
